Why fast hydrogen diffusion does not guarantee high permeation

**Q:** I need a metal foil that lets hydrogen through at 600 K. Hydrogen diffuses about six times faster in bcc iron than in palladium, so I intend to use iron. Permeation is diffusion through a wall, so the faster diffuser should pass more gas.

**A:** Diffusivity tells you how readily each dissolved atom moves. The flux also depends on how many atoms are there to move. Picture atomic planes a distance d apart, with nᵢ hydrogen atoms per unit area on plane i. Each atom hops at rate w to the right and at rate w to the left. Between planes i and i+1 the net flux is

J = w nᵢ − w nᵢ₊₁.

The volume concentration is c = n/d, so nᵢ = d cᵢ. For a concentration that varies slowly, cᵢ₊₁ − cᵢ = d (dc/dx), and therefore

J = w d (cᵢ − cᵢ₊₁) = −w d² dc/dx = −D dc/dx, with D = w d².

In steady state no hydrogen accumulates, so J is the same at every depth. With constant D the slope of c is then constant too. For a wall of thickness L with concentrations c₁ and c₂ just inside its faces,

J = D (c₁ − c₂)/L.

Your argument compares the values of D and leaves c₁ out.

**Q:** I left it out because both foils face the same gas. Doesn't the same pressure give the same c₁?

**A:** No. Equal pressure means equal chemical potential, and two metals can hold very different amounts of hydrogen at the same chemical potential.

Put n atoms on M equivalent sites. The number of arrangements is Ω = M!/[n!(M − n)!]. Adding one atom changes ln Ω by

ln Ω(n+1) − ln Ω(n) = ln[(M − n)/(n + 1)] ≈ ln(M/n) for 1 ≪ n ≪ M.

The free energy contains −kT ln Ω, so the chemical potential of a dissolved atom contains +kT ln(n/M). Let x be the number of hydrogen atoms per metal atom. It differs from n/M by the fixed number of sites per metal atom, whose logarithm goes into the constant:

μ_H = μ_H° + kT ln x.

Here kT is an energy, and the formulas can be read in atomic units.

For the gas at fixed temperature, dμ = v dp, where v = kT/p is the volume per molecule of an ideal gas. Integrating from a reference pressure p° gives

μ(H₂) = μ°(H₂) + kT ln(p/p°).

One molecule supplies two atoms, so equilibrium requires μ(H₂) = 2μ_H, or μ_H = ½μ(H₂). Hence

kT ln x = ½kT ln(p/p°) − [μ_H° − ½μ°(H₂)].

The bracket is the standard free energy of solution per atom, ΔH − TΔS. Dividing by kT and exponentiating,

x = √(p/p°) exp(ΔS/k − ΔH/kT).

With N metal atoms per volume, c = N x = K√p, which defines the solubility constant K. This is Sieverts' law. The square root comes from dissociation: each atom carries half the gas chemical potential, and with it half of the term kT ln(p/p°).

An explicit count of states supports this. Take a closed vessel with 10⁷ sites and a fixed volume of gas, first with 8000 hydrogen molecules in total and then with 128 000. Between these two cases the site filling rises as the 0.4989 power of the number of molecules left in the gas. The small shortfall from 0.5 has the sign expected from filled sites, which block further atoms.

**Q:** So I put K√p into the diffusion formula?

**A:** Yes, provided both faces are in equilibrium with their gases:

J = D K (√p₁ − √p₂)/L = Φ (√p₁ − √p₂)/L, with Φ = D K.

Φ is the permeability. If K is small enough, a large D cannot rescue the product.

**Q:** How small is K for iron? I need numbers before I give up a factor of six.

**A:** Take two foils 0.01 cm thick at 600 K, where kT = 0.0517 eV, with 760 Torr of hydrogen on one side and vacuum on the other. The reference pressure is also 760 Torr, so √(p/p°) = 1. The following material parameters are rough typical values, not a fit to one specimen.

For iron, D = D₀ exp(−E_m/kT) with D₀ = 7 × 10⁻⁴ cm²/s and migration barrier E_m = 0.06 eV. The heat of solution is ΔH = 0.29 eV and the entropy is ΔS = −6.0k. Then

D = 7 × 10⁻⁴ × exp(−0.06/0.0517) = 2.19 × 10⁻⁴ cm²/s,
x = exp(−6.0 − 0.29/0.0517) = 9.1 × 10⁻⁶.

With N = 8.46 × 10²² atoms/cm³, the inlet concentration is N x = 7.7 × 10¹⁷ H/cm³, and

J = (2.19 × 10⁻⁴)(7.7 × 10¹⁷)/0.01 = 1.7 × 10¹⁶ H/(cm² s).

For palladium, D₀ = 3 × 10⁻³ cm²/s, E_m = 0.23 eV, ΔH = −0.10 eV and ΔS = −6.5k:

D = 3 × 10⁻³ × exp(−0.23/0.0517) = 3.5 × 10⁻⁵ cm²/s,
x = exp(−6.5 + 0.10/0.0517) = 1.04 × 10⁻².

With N = 6.80 × 10²² atoms/cm³, N x = 7.1 × 10²⁰ H/cm³, and

J = (3.51 × 10⁻⁵)(7.07 × 10²⁰)/0.01 = 2.5 × 10¹⁸ H/(cm² s).

As molecular gas, the fluxes are about 0.019 cm³(STP)/(cm² min) for iron and 2.8 for palladium. Iron wins by 6.25 in D and loses by about 920 in K. Palladium therefore passes 920/6.25 ≈ 150 times more hydrogen.

**Q:** That looks like a coincidence of two material constants. Is there any reason for a fast diffuser to be a poor solvent?

**A:** There is a partial link, and it shows in the energy landscape. An atom sits in a well and crosses a saddle to reach the next one. The barrier that controls D is saddle minus well. The solubility depends on the well relative to the gas. The well enters both, with opposite signs.

To see what happens in the product, let every plane have its own well energy Eᵢ, and let Sᵢ be the saddle between planes i and i+1. All energies share one zero. With a fixed attempt rate ν, the forward rate is ν exp[−(Sᵢ − Eᵢ)/kT] and the backward rate is ν exp[−(Sᵢ − Eᵢ₊₁)/kT]. For dilute hydrogen the net flux is

J = ν exp(−Sᵢ/kT) [nᵢ exp(Eᵢ/kT) − nᵢ₊₁ exp(Eᵢ₊₁/kT)].

Define the activity aᵢ = nᵢ exp(Eᵢ/kT) and rearrange:

aᵢ − aᵢ₊₁ = (J/ν) exp(Sᵢ/kT).

J is the same across every gap in steady state. Add the equations for all gaps; the intermediate activities cancel in pairs, leaving

J = ν (a_left − a_right) / Σᵢ exp(Sᵢ/kT).

No interior well energy remains. The end activities contain none either: with σ sites per area on each plane, equilibrium gives nᵢ = σ exp[(μ_H − Eᵢ)/kT], so aᵢ = σ exp(μ_H/kT), and the gas fixes μ_H. The site vibrations are taken as unchanged here.

**Q:** So if I make every well shallower, the atoms move faster and the flux stays the same?

**A:** In this model, yes, with saddles, attempt rate and gas held fixed. The reverse change was followed in time for 40 planes with saddles 3 kT above the wells, fixed activity on the left and vacuum on the right. Deepening all wells by 1 kT multiplied the hydrogen content by 2.7183 and the steady flux by 1.0000. Diffusion slowed by the factor that the content gained. Raising all saddles by 1 kT instead multiplied the flux by 0.3679, which is 1/e.

For uniform wells the saddle lies at ΔH + E_m relative to half a hydrogen molecule, apart from entropy terms in the prefactor. This is also the exponent of the product:

D K ∝ exp(−E_m/kT) exp(−ΔH/kT) = exp[−(ΔH + E_m)/kT].

For iron the sum is 0.29 + 0.06 = 0.35 eV. For palladium it is −0.10 + 0.23 = 0.13 eV. Iron's saddle is 0.22 eV higher, but its well is 0.39 eV higher, so its barrier is 0.17 eV lower. That low barrier is what attracted you to iron.

The flux ratio can be rebuilt from these pieces. The energies favour palladium by exp(0.22/0.0517) ≈ 70. The prefactors contribute (3/0.7) × (6.80/8.46) × exp(−0.5) ≈ 2.1. The product is again about 150.

**Q:** Then should I reverse my rule and look for slow diffusers?

**A:** No. Keep the wells fixed and lower the saddles. D rises, K does not change, and the flux rises in proportion to D. A fast diffuser can be highly permeable if its solubility is also adequate. High D is simply insufficient evidence.

The size of the contrast also depends on temperature. At 800 K, with the same parameters and pressure, iron leads in D by 2.75 and palladium leads in flux by about 51. At 1000 K the factors are 1.7 and 27. Heating helps the metal with the larger ΔH + E_m more, so iron gains ground in flux even while its lead in diffusivity shrinks.

**Q:** Surely the larger D shows up somewhere. If I admit gas suddenly, won't iron respond first?

**A:** It will reach its own steady flux sooner, and that response is what D controls. Start with an empty wall, hold the inlet at c₁ from time zero and keep the outlet at zero. The steady profile is c_s = c₁(1 − x/L), where x is now the depth. Define the accumulated shortfall at each depth,

h(x) = ∫₀^∞ [c_s(x) − c(x,t)] dt.

Integrate the diffusion equation ∂c/∂t = D ∂²c/∂x² over all time. The left side gives c_s − 0. On the right, c_s has no curvature, so the integral of ∂²c/∂x² is −h″. Thus

D h″ = −c₁(1 − x/L).

Both faces hold their final values from the start, so h(0) = h(L) = 0. Integrating twice and imposing these conditions gives

h = (c₁/D) [Lx/3 − x²/2 + x³/(6L)].

The outflow missing from the steady line is

−D h′(L) = −c₁(L/3 − L + L/2) = c₁L/6.

At late times the amount that has emerged per area is therefore Jt − c₁L/6. Since J = D c₁/L, this equals

J (t − t_lag), with t_lag = L²/(6D).

K has cancelled. For iron, t_lag = 0.01²/(6 × 2.19 × 10⁻⁴) = 0.076 s; for palladium it is 0.47 s. Iron approaches its steady flux sooner, but that flux is small. After 10 s, many lags for either foil, iron has passed 1.69 × 10¹⁶ × 9.92 ≈ 1.7 × 10¹⁷ H/cm². Palladium has passed 2.48 × 10¹⁸ × 9.53 ≈ 2.4 × 10¹⁹ H/cm².

**Q:** Real iron contains dislocations and other traps. Could they be the reason it passes so little?

**A:** Not in steady state, if the traps are dilute, reversible and do not obstruct the ordinary paths. Let there be β trapped atoms per mobile atom at equilibrium. Trapped atoms enter the balance through the rate at which their number changes:

∂(c + c_trap)/∂t = D ∂²c/∂x².

In steady state the left side is zero, so the mobile profile and the flux are unchanged. During filling, the wall must also store c_trap = βc_s. Repeating the time integral gives D h″ = −(1 + β)c_s, so the lag is multiplied by 1 + β. In the 40-plane system, β = 2 gave a lag 3.0000 times longer and a flux factor of 1.0000.

To estimate β, suppose a fraction f of the metal atoms has a trap of depth E_b below an ordinary site, and let r be the number of ordinary sites per metal atom. The filling of an ordinary site is x/r, with x again the hydrogen content per metal atom. A sparsely filled trap has filling (x/r) exp(E_b/kT), so

β = f (x/r) exp(E_b/kT)/x = (f/r) exp(E_b/kT).

With chosen values f = 10⁻⁴, E_b = 0.30 eV and r = 6, β at 600 K is (10⁻⁴/6) exp(0.30/0.0517) = 0.0055. The lag grows by about half a percent. At 300 K it grows by a factor of 2.8. In both cases fewer than one trap in a thousand is filled at 760 Torr, so the dilute formula applies.

**Q:** What about the surfaces? You assumed that they keep up.

**A:** That assumption can fail badly. The number of molecules striking unit area per time is the gas density p/kT times the inward velocity averaged over all molecules, with outgoing ones counted as zero. For a Maxwell distribution that average is √[kT/(2πm)], with m the molecular mass, so

Z = p₁/√(2πmkT).

Let a fraction s of the impacts lead to dissociation and uptake, with the same s on both faces and at every coverage. Write u₁ and u₂ for the concentrations inside the inlet and outlet, divided by K√p₁. By Sieverts' law these concentrations would be in equilibrium with pressures u₁²p₁ and u₂²p₁. Desorption must balance uptake at those pressures, so it releases sZu₁² and sZu₂² molecules. Each molecule carries two atoms:

J/2 = sZ(1 − u₁²) at the inlet,
J/2 = sZu₂² at the outlet,
J = J₀(u₁ − u₂) in the bulk.

J₀ is the flux with perfect surfaces. With j = J/J₀ and W = 2sZ/J₀, the surface equations give u₁ = √(1 − j/W) and u₂ = √(j/W), so

j = √(1 − j/W) − √(j/W).

For half the ideal flux, u₁ = u₂ + ½. The two surface equations also require 1 − u₁² = u₂². Substitution gives 2u₂² + u₂ − ¾ = 0, whose positive root is u₂ = (√7 − 1)/4. Then

W = j/u₂² = 8/(√7 − 1)² ≈ 2.95.

At 600 K and 760 Torr, Z = 7.7 × 10²³ molecules/(cm² s). With s = 0.01 the surfaces remove 0.1% of the iron flux and 1.3% of the palladium flux. The flux is halved when s falls to 3.2 × 10⁻⁸ for iron or 4.8 × 10⁻⁶ for palladium. The better permeator makes the greater demand on its surfaces.

For very small W, the bulk needs almost no concentration difference, so u₁ ≈ u₂. The surface equations then give u₂² ≈ ½ and J ≈ sZ. Neither D nor K matters in that limit, and two foils with equal s would pass equal fluxes.

**Q:** Palladium holds one hydrogen per hundred metal atoms. Is that still dilute?

**A:** Nearly. A mean-field estimate adds site blocking and an attraction A between dissolved atoms. Palladium has one relevant site per metal atom, so

μ_H = μ_H° + kT ln[x/(1 − x)] − A x.

Its slope is kT/[x(1 − x)] − A. The first term is smallest at x = ½, where it equals 4kT. The slope first reaches zero at the critical temperature T_c, so A = 4kT_c. A rough T_c of 570 K gives A = 0.196 eV. Equilibrium with the gas now reads

ln[x/(1 − x)] − A x/kT = ln x_dilute,

and raises x from 1.040 × 10⁻² to 1.072 × 10⁻², an increase of 3.0%.

For the flux, assume that a jump needs an empty target site and that the attraction biases forward and backward jumps in opposite senses, leaving the geometric mean of their rates unchanged. The mobility is then D x(1 − x)/kT. Multiplying it by the slope of μ_H and integrating from the outlet to the inlet value x₁ gives

J L = N D [x₁ − (A/kT)(x₁²/2 − x₁³/3)].

The result is 1.0% above the dilute flux. The attraction raises the content but lowers the chemical-potential gradient that goes with a given concentration gradient, so the flux gains less than the content. If the attraction instead deepened the wells under fixed saddles, the mobility would gain a factor exp(−A x/kT) and the flux would end about 1% below the dilute value. Even the sign of this small correction therefore depends on the jump model. Below T_c, hydride forms once the pressure is high enough, and the single-phase formula then fails.

**Q:** How far should I trust the factor of 150 for real foils?

**A:** Trust the direction more than the figure. To reverse the ranking at 600 K with fixed prefactors, the difference in ΔH + E_m would have to be wrong by 0.26 eV, larger than the whole 0.22 eV difference used here. Tunnelling is not added separately, because the rough D values stand for effective diffusivities. Surface equilibrium can also fail in a real device: contamination or an oxide film can reduce uptake, and s near 5 × 10⁻⁶ would already halve the palladium flux. Thickness matters too. Since J₀ varies as 1/L, a palladium layer of 10⁻⁴ cm would lose half its ideal flux at s ≈ 5 × 10⁻⁴. An oxide may also act as a second diffusion barrier, which this estimate leaves out.

**Q:** Suppose a supplier gives me only D for a new alloy. What should I measure?

**A:** Measure the steady flux and the time lag on the same foil, with clean surfaces and vacuum downstream. Repeat both measurements on a foil of different thickness: if J L or L²/t_lag changes, the surfaces or films on them may be affecting the result, and the formulas below should not be used. Slow surfaces disturb the lag more than the flux: the palladium foil with s = 10⁻³ would lose 4% of its flux, but its lag would give a D about 8% too low. The flux gives Φ = J L/√p₁, which settles the ranking for that temperature. The lag gives D = L²/(6t_lag), and then K = Φ/D. For the palladium foil, Φ = 9.0 × 10¹⁴ H/(cm s Torr^½) and D = 3.51 × 10⁻⁵ cm²/s, so K = 2.56 × 10¹⁹ H/(cm³ Torr^½).

Traps can disturb the separation into D and K. They make the lag yield D/(1 + β), so the inferred K becomes (1 + β)K, which counts trapped as well as mobile hydrogen. The product, and with it the steady flux you need, is unaffected under the trap conditions above. The remaining values are in the numerical output.

Calculated quantities

```
Pressure exponent from state count: 0.4989
Wells 1 kT deeper: lag x2.7183, content x2.7183, flux x1.0000
Saddles 1 kT higher: flux x0.3679
Traps, 2 trapped per mobile: lag x3.0000, flux x1.0000
Temperature 600 K, kT = 0.05170 eV
H2 pressure 760 Torr, thickness 0.01 cm
Fe lattice constant: 2.87 angstrom
Fe D0 = 7.0e-04 cm2/s, Em = 0.06 eV
Fe heat 0.29 eV, entropy -6.0 k
Fe heat + Em: 0.35 eV
Fe atom density: 8.460e+22 /cm3
Fe diffusivity D: 2.193e-04 cm2/s
Fe H per metal atom at inlet: 9.085e-06
Fe solubility constant K: 2.788e+16 H/(cm3 Torr^0.5)
Fe permeability: 6.116e+12 H/(cm s Torr^0.5)
Fe flux: 1.686e+16 H/(cm2 s)
Fe flux as H2: 1.882e-02 cm3(STP)/(cm2 min)
Fe time lag: 0.0760 s
Pd lattice constant: 3.89 angstrom
Pd D0 = 3.0e-03 cm2/s, Em = 0.23 eV
Pd heat -0.10 eV, entropy -6.5 k
Pd heat + Em: 0.13 eV
Pd atom density: 6.795e+22 /cm3
Pd diffusivity D: 3.509e-05 cm2/s
Pd H per metal atom at inlet: 1.040e-02
Pd solubility constant K: 2.564e+19 H/(cm3 Torr^0.5)
Pd permeability: 8.996e+14 H/(cm s Torr^0.5)
Pd flux: 2.480e+18 H/(cm2 s)
Pd flux as H2: 2.769e+00 cm3(STP)/(cm2 min)
Pd time lag: 0.4749 s
D ratio Fe/Pd: 6.25
K ratio Pd/Fe: 919.5
Flux ratio Pd/Fe: 147.1
800 K: D ratio Fe/Pd 2.75, flux ratio Pd/Fe 50.8
1000 K: D ratio Fe/Pd 1.68, flux ratio Pd/Fe 26.8
Energy error that reverses the ranking: 0.258 eV
H2 impingement: 7.677e+23 molecules/(cm2 s)
W at half flux: 2.9537
Fe flux factor at sticking 0.01: 0.9990
Fe sticking that halves the flux: 3.24e-08
Pd flux factor at sticking 0.01: 0.9873
Pd sticking that halves the flux: 4.77e-06
Pd critical temperature 570 K, attraction 0.1965 eV
Pd non-dilute: x = 1.0717e-02, content x1.0304, flux x1.0096
Fe traps: 1e-04 per atom, depth 0.30 eV, 6 sites per atom
Fe traps at 600 K: lag x1.0055, filling 5.0e-04
Fe traps at 300 K: lag x2.8265, filling 6.1e-04
```
